# Phonon–defect T-matrices and what the optical theorem can verify: test program

```python
"""
Phonon scattering by a point defect: T-matrix and optical theorem.

Result under test, for a fraction x of cells holding one defect each:
  1/tau = -(x/w) Im T_qq = (pi x/w) (1/N) sum_q' |T_q'q|^2 delta(w^2 - w_q'^2)
with T = (1 - V G0)^-1 V,  G0 = (w^2 + i0 - D0)^-1,
     V = M0^-1/2 (dPhi - w^2 dM) M0^-1/2.
w: angular frequency; D0: host dynamical matrix; M0: host masses;
dPhi, dM: changes of force constants and mass; q: Bloch mode, one-cell norm.
Example: As on a P site of InP, Keating valence force field, rough parameters.
Its shift and its rates with force changes are not converged in cluster or
supercell size. Six In pairs of the 47-atom cluster are second neighbours only
through the supercell boundary; their force changes are wrongly placed inside
the cluster, so the force-only rate is not that of an isolated As atom.
Internal units: nm, ps, atomic mass unit, N/m.
"""
from itertools import combinations, product
import numpy as np
from scipy.constants import atomic_mass, k as k_boltzmann, e as e_charge, epsilon_0

A = 0.587                                  # lattice constant, nm
M_IN, M_P, M_AS = 114.818, 30.974, 74.922  # masses, u
ALPHA, BETA = 38.0, 6.0                    # host Keating constants, N/m
ALPHA_D, BETA_D = 33.0, 5.0                # constants of the In-As bonds, N/m
D_HOST, D_DEF = np.sqrt(3) * A / 4, 0.262  # natural bond lengths, nm
X = 0.01                                   # fraction of P sites holding As
UNIT = 1e-24 / atomic_mass                 # (N/m)/u expressed in ps^-2
PRIM = A / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
RECIP = 2 * np.pi * np.linalg.inv(PRIM).T
OMEGA_CELL = A**3 / 4
HOST_MASS = np.array([M_IN, M_P])


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


# ---------- supercell, bonds and valence force field ----------
NS = 4
cells = np.array(list(np.ndindex(NS, NS, NS)))
NA = 2 * len(cells)
DEFECT = 1                                 # a P site; even indices are In
sites = np.zeros((NA, 3))
sites[0::2] = cells @ PRIM
sites[1::2] = cells @ PRIM + A / 4


def cell_index(c):
    c = c % NS
    return (c[:, 0] * NS + c[:, 1]) * NS + c[:, 2]


bond_in, bond_p, bond_vec = [], [], []
for shift in np.vstack([np.zeros((1, 3), int), -np.eye(3, dtype=int)]):
    bond_in.append(2 * np.arange(len(cells)))
    bond_p.append(2 * cell_index(cells + shift) + 1)
    bond_vec.append(np.tile(A / 4 + shift @ PRIM, (len(cells), 1)))
bond_in, bond_p = np.concatenate(bond_in), np.concatenate(bond_p)
bond_vec = np.concatenate(bond_vec)
NB = len(bond_in)
incidence = np.zeros((NB, NA))
incidence[np.arange(NB), bond_p] = 1
incidence[np.arange(NB), bond_in] = -1
incidence3 = np.kron(incidence, np.eye(3))
pairs = [(b, b) for b in range(NB)]        # equal indices: bond stretching
for ends in (bond_in, bond_p):             # unequal indices: angle bending
    for atom in np.unique(ends):
        pairs += list(combinations(np.flatnonzero(ends == atom), 2))
TP, TQ = np.array(pairs).T


def force_field(disp, with_defect):
    """Energy, gradient and Hessian of the supercell at displacements disp."""
    hit = (bond_p == DEFECT) & with_defect
    alpha, beta = np.where(hit, ALPHA_D, ALPHA), np.where(hit, BETA_D, BETA)
    length = np.where(hit, D_DEF, D_HOST)
    same, dd = TP == TQ, length[TP] * length[TQ]
    c = 0.75 * np.where(same, alpha[TP], (beta[TP] + beta[TQ]) / 2) / dd
    target = np.where(same, dd, -dd / 3)
    r = bond_vec + incidence @ disp
    rp, rq = r[TP], r[TQ]
    dev = (rp * rq).sum(1) - target
    slack = c * dev
    grad = np.zeros_like(r)
    np.add.at(grad, TP, slack[:, None] * rq)
    np.add.at(grad, TQ, slack[:, None] * rp)
    iso = slack[:, None, None] * np.eye(3)

    def outer(x, y):
        return c[:, None, None] * x[:, :, None] * y[:, None, :]

    hess = np.zeros((NB, NB, 3, 3))
    np.add.at(hess, (TP, TP), outer(rq, rq))
    np.add.at(hess, (TQ, TQ), outer(rp, rp))
    np.add.at(hess, (TP, TQ), outer(rq, rp) + iso)
    np.add.at(hess, (TQ, TP), outer(rp, rq) + iso)
    flat = hess.transpose(0, 2, 1, 3).reshape(3 * NB, 3 * NB)
    return (0.5 * (c * dev**2).sum(), (incidence.T @ grad).ravel(),
            incidence3.T @ flat @ incidence3)


# derivatives against finite differences, at a distorted geometry
rng = np.random.default_rng(3)
u_try, u_dir = 0.005 * rng.normal(size=(2, NA, 3))
step = 1e-3
plus = force_field(u_try + step * u_dir, True)
minus = force_field(u_try - step * u_dir, True)
_, g_try, h_try = force_field(u_try, True)
slope_e = (plus[0] - minus[0]) / (2 * step)
assert abs(slope_e - g_try @ u_dir.ravel()) < 1e-5 * abs(slope_e) + 1e-9
slope_g = (plus[1] - minus[1]) / (2 * step)
assert np.abs(slope_g - h_try @ u_dir.ravel()).max() < 1e-5 * np.abs(slope_g).max()

phi_host = force_field(np.zeros((NA, 3)), False)[2]
disp = np.zeros((NA, 3))
rigid = np.kron(np.ones((NA, NA)), np.eye(3)) * 50 / NA
for _ in range(8):                         # Newton relaxation of the defect cell
    _, grad, hess = force_field(disp, True)
    disp -= np.linalg.solve(hess + rigid, grad).reshape(NA, 3)
_, grad, phi_def = force_field(disp, True)
assert np.abs(grad).max() < 1e-9
assert np.linalg.eigvalsh(phi_def).min() > -1e-6
bond_now = np.linalg.norm(bond_vec + incidence @ disp, axis=1)
relaxed_bond = bond_now[bond_p == DEFECT].mean()


# ---------- defect cluster and host dynamical matrix ----------
def min_image(v):
    shifts = np.array(list(product((-1, 0, 1), repeat=3))) @ (NS * PRIM)
    cand = v[:, None] + shifts
    return cand[np.arange(len(v)), np.linalg.norm(cand, axis=2).argmin(1)]


rel = min_image(sites - sites[DEFECT])
dist = np.linalg.norm(rel, axis=1)
order = np.argsort(dist, kind="stable")
cluster = order[dist[order] < 1.15 * A]
NC = len(cluster)
sizes = [int((dist < f * A).sum()) for f in (0.75, 0.9, 1.15)]
assert sizes == [17, 29, 47] and cluster[0] == DEFECT
pos, species = rel[cluster], cluster % 2
dof = (3 * cluster[:, None] + np.arange(3)).ravel()
mass_c = np.repeat(HOST_MASS[species], 3)

pair_vec, pair_block = [], []
phi4 = phi_host.reshape(NA, 3, NA, 3)
for s in (0, 1):
    vec = min_image(sites - sites[s])
    for j in np.flatnonzero(np.linalg.norm(vec, axis=1) < 0.75 * A):
        t, block = j % 2, np.zeros((6, 6))
        block[3*s:3*s+3, 3*t:3*t+3] = (
            UNIT * phi4[s, :, j, :] / np.sqrt(HOST_MASS[s] * HOST_MASS[t]))
        pair_vec.append(vec[j])
        pair_block.append(block.ravel())
pair_vec, pair_block = np.array(pair_vec), np.array(pair_block)


def dynamical(k):
    return (np.exp(1j * (k @ pair_vec.T)) @ pair_block).reshape(-1, 6, 6)


def change_of_force_constants(m, restore=True):
    """Truncate to m atoms; restore translation invariance if asked."""
    d = (phi_def - phi_host)[np.ix_(dof[:3*m], dof[:3*m])].copy()
    if restore:
        d4 = d.reshape(m, 3, m, 3)
        for i in range(m):
            d4[i, :, i, :] = 0
            onsite = -d4[i].sum(axis=1)
            d4[i, :, i, :] = (onsite + onsite.T) / 2
        d = d4.reshape(3*m, 3*m)
        proj = np.eye(3*m) - np.kron(np.ones((m, m)), np.eye(3)) / m
        d = proj @ d @ proj
    return (d + d.T) / 2


def perturbation(z, m=NC, mass=1.0, force=1.0, restore=True):
    v = force * UNIT * change_of_force_constants(m, restore) + 0j
    v[range(3), range(3)] -= mass * z * (M_AS - M_P)
    root = np.sqrt(mass_c[:3*m])
    return v / root[:, None] / root


def t_matrix(v, g):
    return np.linalg.solve(np.eye(len(v)) - v @ g, v)


FCC = A / 2 * np.array([r for r in product((-1, 0, 1), repeat=3)
                        if np.abs(r).sum() == 2])


def lattice_green(z, n, gamma):
    """Host Green function on the cluster; zone integral on k - i gamma h(k)."""
    k = (np.indices((n, n, n)).reshape(3, -1).T / n) @ RECIP
    phase = k @ FCC.T
    h = np.sin(phase) @ FCC / (2 * A**2)
    rr = (FCC[:, :, None] * FCC[:, None, :]).reshape(-1, 9)
    dh = (np.cos(phase) @ rr).reshape(-1, 3, 3) / (2 * A**2)
    jac = np.linalg.det(np.eye(3) - 1j * gamma * dh)
    kc = k - 1j * gamma * h
    g = np.linalg.inv(z * np.eye(6) - dynamical(kc)) * (jac / len(k))[:, None, None]
    left = np.exp(1j * (pos @ kc.T))
    right = 1 / left
    out = np.zeros((NC, 3, NC, 3), complex)
    for s, t in product((0, 1), repeat=2):
        i, j = np.flatnonzero(species == s), np.flatnonzero(species == t)
        for a, b in product(range(3), repeat=2):
            block = (left[i] * g[:, 3*s+a, 3*t+b]) @ right[j].T
            out[np.ix_(i, [a], j, [b])] = block[:, None, :, None]
    return out.reshape(3*NC, 3*NC)


# ---------- final states on the constant-frequency surface ----------
def sphere(n):
    x, wx = np.polynomial.legendre.leggauss(n)
    ph = 2 * np.pi * (np.arange(2*n) + 0.37) / (2*n)
    xx, pp = np.meshgrid(x, ph, indexing="ij")
    ss = np.sqrt(1 - xx**2)
    dirs = np.stack([ss*np.cos(pp), ss*np.sin(pp), xx], -1).reshape(-1, 3)
    return dirs, np.repeat(wx * np.pi / n, 2*n)


def shell_states(w, dirs, solid):
    """Acoustic Bloch states at frequency w: amplitudes, weights, k, speed."""
    along = dirs @ pair_vec.T
    waves, weights, radii, speeds = [], [], [], []

    def radial(k, s):
        ph = np.exp(1j * k[:, None] * along)
        lam, vec = np.linalg.eigh((ph @ pair_block).reshape(-1, 6, 6))
        dd = ((1j * along * ph) @ pair_block).reshape(-1, 6, 6)
        e = vec[:, :, s]
        slope = np.einsum("ki,kij,kj->k", e.conj(), dd, e).real
        return np.sqrt(np.abs(lam[:, s])), e, slope

    for s in range(3):
        k = np.full(len(dirs), 0.05)
        for _ in range(10):
            freq, e, slope = radial(k, s)
            k = k + (w - freq) * 2 * freq / slope
        freq, e, slope = radial(k, s)
        assert np.abs(freq - w).max() < 1e-7 and slope.min() > 0 and k.min() > 0
        bloch = np.exp(1j * k[:, None] * (dirs @ pos.T))
        amp = e.reshape(-1, 2, 3)[:, species, :] * bloch[:, :, None]
        waves.append(amp.reshape(len(dirs), -1).T)
        weights.append(solid * k**2 / slope * OMEGA_CELL / (2*np.pi)**3)
        radii.append(k)
        speeds.append(slope / (2 * w))
    return (np.concatenate(waves, 1), np.concatenate(weights),
            np.concatenate(radii), np.concatenate(speeds))


def forward_rate(t, waves, w):
    return -np.einsum("is,is->s", waves.conj(), t @ waves).imag / w


def summed_rate(t, incoming, waves, weights, w):
    return np.pi / w * (weights @ np.abs(waves.conj().T @ (t @ incoming))**2)


X_AXIS, ONE = np.array([[1.0, 0, 0]]), np.ones(1)

# host sound speed against elasticity
v_la = shell_states(2*np.pi*0.01, X_AXIS, ONE)[3][2]
v_elastic = np.sqrt(UNIT * (ALPHA + 3*BETA) / A / ((M_IN + M_P) / OMEGA_CELL))
assert abs(v_la / v_elastic - 1) < 1e-3
k_edge = np.pi / A * np.ones((1, 3))
f_edge = np.sqrt(np.linalg.eigvalsh(dynamical(k_edge))[0, 0]) / (2*np.pi)
assert f_edge > 1.5

# Dyson equation against direct inversion, both with the same truncated dPhi
z_test = (2*np.pi)**2 * (1 + 0.3j)
g_cell = lattice_green(z_test, NS, 0.0)
t_cell = t_matrix(perturbation(z_test), g_cell)
phi_test = phi_host.copy()
phi_test[np.ix_(dof, dof)] += change_of_force_constants(NC)
m_all = np.repeat(np.tile(HOST_MASS, NA // 2), 3)
m_def = m_all.copy()
m_def[3*DEFECT:3*DEFECT+3] = M_AS
direct = np.linalg.inv(np.diag(z_test * m_def) - UNIT * phi_test)
direct = (np.sqrt(m_all)[:, None] * direct * np.sqrt(m_all))[np.ix_(dof, dof)]
dyson_error = (np.abs(g_cell + g_cell @ t_cell @ g_cell - direct).max()
               / np.abs(direct).max())
assert dyson_error < 1e-7


# rate prefactor and shift against time-stepped motion of a defective chain
def chain_check():
    n, dm, dk, dt = 1200, 0.8, -0.3, 0.1
    q = 2 * np.pi * 200 / n
    w = 2 * np.sin(q / 2)
    v = dk * np.array([[1, -1], [-1, 1]]) - w**2 * np.diag([dm, 0])
    g = np.array([[1, np.exp(1j*q)], [np.exp(1j*q), 1]]) / (2j * np.sin(q))
    psi = np.array([1, np.exp(1j*q)])
    tqq = psi.conj() @ t_matrix(v, g) @ psi
    mass, spring = np.ones(n), np.ones(n)
    mass[0] += dm
    spring[0] += dk
    w_step = 2 / dt * np.arcsin(w * dt / 2)
    wave = np.exp(1j * q * np.arange(n))
    u, old = wave.copy(), wave * np.exp(1j * w_step * dt)
    times, amp = dt * np.arange(11000), np.empty(11000, complex)
    factor = dt**2 / mass
    for i in range(len(times)):
        amp[i] = np.vdot(wave, u) / n
        pull = spring * (np.roll(u, -1) - u)
        u, old = 2*u - old + factor * (pull - np.roll(pull, 1)), u
    use = times > 200
    t = times[use]
    basis = np.stack([np.ones_like(t), t, np.exp(2j*w_step*t)], 1)
    slope = np.linalg.lstsq(basis, amp[use]*np.exp(1j*w_step*t), rcond=None)[0][1]
    return -2*n*slope.real, -tqq.imag/w, -n*slope.imag, tqq.real/(2*w)


chain = chain_check()
chain_scale = np.hypot(chain[1], chain[3])
assert abs(chain[0] - chain[1]) < 0.015 * chain_scale
assert abs(chain[2] - chain[3]) < 0.015 * chain_scale

# ---------- optical theorem at two frequencies ----------
dirs, solid = sphere(28)
optical_error, surface_error, saved = {}, {}, {}
for f in (1.0, 1.3):
    w = 2 * np.pi * f
    g0 = lattice_green(w**2, 36, 0.4)
    waves, weights, radii, speeds = shell_states(w, dirs, solid)
    im_surface = -np.pi * (waves * weights) @ waves.conj().T
    im_contour = (g0 - g0.conj().T) / 2j
    surface_error[f] = (np.abs(im_contour - im_surface).max()
                        / np.abs(im_surface).max())
    assert surface_error[f] < 5e-3
    t = t_matrix(perturbation(w**2), g0)
    some = waves[:, ::13]
    fwd, tot = forward_rate(t, some, w), summed_rate(t, some, waves, weights, w)
    optical_error[f] = np.abs(fwd - tot).max() / tot.mean()
    assert optical_error[f] < 5e-3
    saved[f] = (w, g0, t, waves, weights)

w, g0, t, waves, weights = saved[1.0]
contour_error = np.abs(lattice_green(w**2, 36, 0.3) - g0).max() / np.abs(g0).max()
assert contour_error < 2e-3

# a poor Green function obeys the matrix identity yet fails the real check
g_bad = lattice_green(w**2 * (1 + 0.1j), 12, 0.0)
t_bad = t_matrix(perturbation(w**2), g_bad)
gap = t_bad - t_bad.conj().T - t_bad.conj().T @ (g_bad - g_bad.conj().T) @ t_bad
identity_error = np.abs(gap).max() / np.abs(t_bad).max()
some = waves[:, ::13]
bad_sum = summed_rate(t_bad, some, waves, weights, w)
bad_error = np.abs(forward_rate(t_bad, some, w) - bad_sum).max() / bad_sum.mean()
assert identity_error < 1e-10 and bad_error > 0.02

# low-frequency law, with and without restored translation invariance
dirs_low, solid_low = sphere(16)


def low_rate(f, full):
    wl = 2 * np.pi * f
    wv, wt, _, _ = shell_states(wl, dirs_low, solid_low)
    inc = shell_states(wl, X_AXIS, ONE)[0][:, 2:3]
    if full:
        op = t_matrix(perturbation(wl**2), lattice_green(wl**2, 20, 0.4))
    else:
        op = perturbation(wl**2, restore=False)
    return summed_rate(op, inc, wv, wt, wl)[0], wt.sum() * 2 * wl


r1, dos_low = low_rate(0.1, True)
r2, _ = low_rate(0.2, True)
exponent = np.log2(r2 / r1)
exponent_raw = np.log2(low_rate(0.02, False)[0] / low_rate(0.01, False)[0])
assert abs(exponent - 4) < 0.1 and exponent_raw < 1

# ---------- worked example: LA mode along [100] at 1 THz ----------
inc_all, _, k_inc, v_inc = shell_states(w, X_AXIS, ONE)
inc, k_la, speed = inc_all[:, 2:3], k_inc[2], v_inc[2]
tqq = (inc.conj().T @ t @ inc)[0, 0]
rate_f = forward_rate(t, inc, w)[0]
rate_s = summed_rate(t, inc, waves, weights, w)[0]
assert abs(rate_f / rate_s - 1) < 1e-2
born = summed_rate(perturbation(w**2), inc, waves, weights, w)[0]
third = len(weights) // 3
la_part = summed_rate(t, inc, waves[:, 2*third:], weights[2*third:], w)[0] / rate_s
NSI = 1e3 * X                              # ps^-1 per defect per cell -> ns^-1
path = speed / (X * rate_f)


def mean_rate(**kw):
    tt = t_matrix(perturbation(w**2, **kw), g0)
    return weights @ forward_rate(tt, waves, w) / weights.sum()


by_size = []
for m in sizes:
    tm = t_matrix(perturbation(w**2, m), g0[:3*m, :3*m])
    by_size.append(forward_rate(tm, inc[:3*m], w)[0])

# sizes of neglected effects, from rough inputs
TEMP, GRUNEISEN, BORN_CHARGE, EPS_INF = 300.0, 1.0, 2.5, 9.6
w_low = 2 * np.pi * 0.1
v_debye = (3 * OMEGA_CELL * w_low**2 / (2 * np.pi**2 * dos_low))**(1/3)
w_debye = v_debye * (6 * np.pi**2 / OMEGA_CELL)**(1/3)
cell_kg = (M_IN + M_P) * atomic_mass
anharmonic = (2 * GRUNEISEN**2 * k_boltzmann * TEMP * w**2
              / (cell_kg * (v_debye * 1e3)**2 * w_debye))
w_to2 = np.linalg.eigvalsh(dynamical(np.zeros((1, 3))))[0, -1]
mu = M_IN * M_P / (M_IN + M_P) * atomic_mass
polar = (BORN_CHARGE * e_charge)**2 / (epsilon_0 * EPS_INF * mu * OMEGA_CELL * 1e-27)
w_lo = np.sqrt(w_to2 + polar * 1e-24)

show("Lattice constant", A, "nm")
print(f"Masses In, P, As: {M_IN}, {M_P}, {M_AS} u")
print(f"Host stretching, bending constants: {ALPHA}, {BETA} N/m")
print(f"In-As stretching, bending constants: {ALPHA_D}, {BETA_D} N/m")
print(f"Natural In-P, In-As bonds: {D_HOST:.4f}, {D_DEF:.4f} nm")
show("Relaxed In-As bond in supercell", relaxed_bond, "nm")
print(f"Supercell atoms, cluster atoms: {NA}, {NC}")
show("As fraction of P sites", X)
show("As density", X / OMEGA_CELL * 1e21, "cm^-3")
print(f"LA [100] sound speed, lattice and elasticity: {v_la:.4f}, {v_elastic:.4f} km/s")
show("Lowest acoustic frequency at L", f_edge, "THz")
show("Dyson vs direct inversion, relative error", dyson_error)
show("Two contours, relative difference of G0", contour_error)
for f in (1.0, 1.3):
    show(f"Im G0 contour vs surface at {f} THz, relative error", surface_error[f])
    show(f"Optical theorem at {f} THz, largest error / mean rate", optical_error[f])
show("Poor G0: matrix identity error", identity_error)
show("Poor G0: forward vs summed rate, largest error / mean", bad_error)
print(f"Chain decay rate, motion and T-matrix: {chain[0]:.5f}, {chain[1]:.5f} (K=M=1)")
print(f"Chain shift, motion and T-matrix: {chain[2]:.5f}, {chain[3]:.5f} (K=M=1)")
show("Rate exponent between 0.1 and 0.2 THz", exponent)
show("Born exponent 0.01-0.02 THz, translation rule broken", exponent_raw)
show("Example mode frequency", w / (2*np.pi), "THz")
show("Example mode wave number", k_la, "nm^-1")
show("Example mode group speed", speed, "km/s")
print(f"T_qq real, imaginary: {tqq.real:.5f}, {tqq.imag:.5f} ps^-2")
show("Rate from forward amplitude", NSI * rate_f, "ns^-1")
show("Rate from final-state sum", NSI * rate_s, "ns^-1")
show("Rate in Born approximation", NSI * born, "ns^-1")
show("Lifetime against defects", 1 / (NSI * rate_f), "ns")
show("Mean free path against defects", path / 1e3, "um")
show("Frequency shift from truncated cluster", X * tqq.real / (2*w) / (2*np.pi) * 1e3, "GHz")
show("Share scattered into the fastest (LA-like) sheet", la_part)
show("Surface-mean rate, full defect", NSI * mean_rate(), "ns^-1")
show("Surface-mean rate, mass change only", NSI * mean_rate(force=0.0), "ns^-1")
show("Surface-mean rate, force change only", NSI * mean_rate(mass=0.0), "ns^-1")
for m, r in zip(sizes, by_size):
    show(f"Example rate with {m}-atom cluster", NSI * r, "ns^-1")
print(f"Rough inputs: {TEMP} K, Grueneisen {GRUNEISEN}, "
      f"Born charge {BORN_CHARGE} e, eps_inf {EPS_INF}")
show("Debye mean sound speed", v_debye, "km/s")
show("Neglected anharmonic rate, rough", anharmonic * 1e3, "ns^-1")
show("Optical frequency without polar forces", np.sqrt(w_to2) / (2*np.pi), "THz")
show("LO frequency with polar forces, rough", w_lo / (2*np.pi), "THz")
show("Wave number times mean free path", k_la * path)
print("success")
```

It prints:

```
Lattice constant: 0.587 nm
Masses In, P, As: 114.818, 30.974, 74.922 u
Host stretching, bending constants: 38.0, 6.0 N/m
In-As stretching, bending constants: 33.0, 5.0 N/m
Natural In-P, In-As bonds: 0.2542, 0.2620 nm
Relaxed In-As bond in supercell: 0.25984 nm
Supercell atoms, cluster atoms: 128, 47
As fraction of P sites: 0.01
As density: 1.9776e+20 cm^-3
LA [100] sound speed, lattice and elasticity: 4.4639, 4.4639 km/s
Lowest acoustic frequency at L: 2.2131 THz
Dyson vs direct inversion, relative error: 2.0222e-15
Two contours, relative difference of G0: 4.2633e-05
Im G0 contour vs surface at 1.0 THz, relative error: 4.3706e-05
Optical theorem at 1.0 THz, largest error / mean rate: 4.3997e-05
Im G0 contour vs surface at 1.3 THz, relative error: 1.4802e-06
Optical theorem at 1.3 THz, largest error / mean rate: 1.4321e-06
Poor G0: matrix identity error: 1.3168e-16
Poor G0: forward vs summed rate, largest error / mean: 0.44328
Chain decay rate, motion and T-matrix: 0.66178, 0.66095 (K=M=1)
Chain shift, motion and T-matrix: -0.52310, -0.52244 (K=M=1)
Rate exponent between 0.1 and 0.2 THz: 4.0111
Born exponent 0.01-0.02 THz, translation rule broken: 0.00020231
Example mode frequency: 1 THz
Example mode wave number: 1.415 nm^-1
Example mode group speed: 4.3939 km/s
T_qq real, imaginary: -22.18777, -0.29879 ps^-2
Rate from forward amplitude: 0.47554 ns^-1
Rate from final-state sum: 0.47557 ns^-1
Rate in Born approximation: 0.39419 ns^-1
Lifetime against defects: 2.1029 ns
Mean free path against defects: 9.2397 um
Frequency shift from truncated cluster: -2.8101 GHz
Share scattered into the fastest (LA-like) sheet: 0.072628
Surface-mean rate, full defect: 0.61041 ns^-1
Surface-mean rate, mass change only: 0.32645 ns^-1
Surface-mean rate, force change only: 0.15034 ns^-1
Example rate with 17-atom cluster: 0.42407 ns^-1
Example rate with 29-atom cluster: 0.43233 ns^-1
Example rate with 47-atom cluster: 0.47554 ns^-1
Rough inputs: 300.0 K, Grueneisen 1.0, Born charge 2.5 e, eps_inf 9.6
Debye mean sound speed: 2.7106 km/s
Neglected anharmonic rate, rough: 6.4352 ns^-1
Optical frequency without polar forces: 10.491 THz
LO frequency with polar forces, rough: 11.55 THz
Wave number times mean free path: 13074
success
```
